# Inner cutoff and normalization in the Bates–Damgaard Coulomb approximation: verification in Python

```python
# Result under test: the Coulomb approximation for radial dipole integrals.
# Outside a core of net charge 1, an electron bound by B has the function
#   P(r) = K W(nu, l+1/2; 2r/nu),  nu = 1/sqrt(2B),
#   K = 1/(nu sqrt(Gamma(nu+l+1) Gamma(nu-l))),
# with W the decaying Whittaker function. P is found by inward Numerov
# integration, and R(c) = int_c^inf P_a r P_b dr is studied against the cutoff c.
# With K, R(c) converges for s-p and diverges for p-d as c -> 0; with norms
# taken on [c, inf) the integral tends to zero.
# A model atom, V = -(1 + 10 exp(-a r))/r, supplies level energies and true
# integrals. Atomic units inside; eV and angstrom in the printed output.
import numpy as np
import mpmath as mp
from math import pi, sqrt, log, exp, factorial
from scipy.constants import physical_constants
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gamma, rgamma
from sympy.physics.wigner import gaunt

EV = physical_constants['Hartree energy in eV'][0]
ANG = physical_constants['Bohr radius'][0] * 1e10


# ---------- Coulomb approximation ----------
def norm_k(nu, l):
    return 1 / (nu * sqrt(gamma(nu + l + 1) * gamma(nu - l)))


def tail(nu, l, r):
    """K W and its r-derivative from the large-r series."""
    x = 2 * r / nu
    term, value, slope = 1.0, 1.0, -0.5 + nu / x
    for k in range(1, 26):
        term *= (l * (l + 1) - (nu - k) * (nu - k + 1)) / (k * x)
        value += term
        slope += term * (-0.5 + (nu - k) / x)
    front = norm_k(nu, l) * exp(-x / 2) * x**nu
    return front * value, front * slope * 2 / nu


def inward(nu, l, r_in, steps=4000, r_out=100.0):
    """Inward Numerov integration in t = sqrt(r); returns t and P."""
    t = np.linspace(sqrt(r_in), sqrt(r_out), steps + 1)
    h = t[1] - t[0]
    g = (4 * l * (l + 1) + 0.75) / t**2 - 8 + 4 * t**2 / nu**2
    c = (1 - h * h * g / 12).tolist()
    y = [0.0] * (steps + 1)
    for i in (steps, steps - 1):
        y[i] = tail(nu, l, t[i]**2)[0] / sqrt(t[i])
    for i in range(steps - 1, 0, -1):
        y[i - 1] = ((12 - 10 * c[i]) * y[i] - c[i + 1] * y[i + 1]) / c[i - 1]
    return t, np.array(y) * np.sqrt(t)


def cut_integrals(nu_a, l_a, nu_b, l_b, cut):
    """R(c) with K, the two norms on [c, inf), and P_a(c), P_b(c)."""
    t, pa = inward(nu_a, l_a, cut)
    pb = inward(nu_b, l_b, cut)[1]
    radial = simpson(pa * pb * t**2 * 2 * t, x=t)
    na = simpson(pa**2 * 2 * t, x=t)
    nb = simpson(pb**2 * 2 * t, x=t)
    return radial, na, nb, pa[0], pb[0]


def ode_integrals(nu_a, l_a, nu_b, l_b, radii):
    """Independent road: adaptive Runge-Kutta in ln r, radii descending."""
    def rhs(s, y):
        r = exp(s)
        ga = l_a * (l_a + 1) / r**2 - 2 / r + 1 / nu_a**2
        gb = l_b * (l_b + 1) / r**2 - 2 / r + 1 / nu_b**2
        return [r * y[1], r * ga * y[0], r * y[3], r * gb * y[2],
                -r * y[0] * r * y[2], -r * y[0]**2, -r * y[2]**2]
    start = [*tail(nu_a, l_a, 60.0), *tail(nu_b, l_b, 60.0), 0.0, 0.0, 0.0]
    s_eval = np.log(np.array(radii))
    sol = solve_ivp(rhs, (log(60.0), s_eval[-1]), start, method='DOP853',
                    t_eval=s_eval, rtol=1e-12, atol=1e-30, max_step=0.1)
    assert sol.success
    return sol.y[4], sol.y[5], sol.y[6]


def origin_coefficient(nu, l):
    """C in P -> C r^(-l) for r -> 0."""
    return norm_k(nu, l) * factorial(2 * l) * rgamma(l + 1 - nu) * (nu / 2)**l


# ---------- model atom in a Laguerre basis ----------
SIZE, SCALE = 70, 4.0


def laguerre_basis(l, r):
    x, al = SCALE * r, 2 * l + 2
    chi = np.zeros((SIZE, len(r)))
    der = np.zeros_like(chi)
    chi[0] = x**(l + 1) * np.exp(-x / 2) / sqrt(gamma(al + 1))
    for k in range(SIZE - 1):
        low = sqrt(k * (k + al)) * chi[k - 1] if k else 0.0
        chi[k + 1] = (((2 * k + 1 + al - x) * chi[k] - low)
                      / sqrt((k + 1) * (k + 1 + al)))
    for k in range(SIZE):
        low = sqrt(k * (k + al)) * chi[k - 1] if k else 0.0
        der[k] = ((l + 1 + k) / x - 0.5) * chi[k] - low / x
    return chi * sqrt(SCALE), der * SCALE**1.5


nodes, weights = np.polynomial.legendre.leggauss(16)
edges = np.linspace(0, sqrt(130.0), 61)
half = np.diff(edges) / 2
tq = ((edges[:-1] + half)[:, None] + half[:, None] * nodes).ravel()
rq = tq**2
wq = (half[:, None] * weights).ravel() * 2 * tq
basis = {l: laguerre_basis(l, rq) for l in range(3)}


def potential(r, a):
    return -(1 + 10 * np.exp(-a * r)) / r


def levels(l, a):
    chi, der = basis[l]
    v = potential(rq, a) + l * (l + 1) / (2 * rq**2)
    ham = 0.5 * (der * wq) @ der.T + (chi * (wq * v)) @ chi.T
    return eigh((ham + ham.T) / 2)


BIND_S = 5.0
decay = brentq(lambda a: levels(0, a)[0][2] + BIND_S / EV, 0.8, 20.0,
               xtol=1e-12)
solved = {l: levels(l, decay) for l in range(3)}
index = {0: 2, 1: 1, 2: 0}                      # 3s, 3p, 3d
energy = {l: solved[l][0][index[l]] for l in range(3)}
nu = {l: 1 / sqrt(-2 * energy[l]) for l in range(3)}


def model_function(l, r):
    vec = solved[l][1][:, index[l]]
    far = vec @ laguerre_basis(l, np.array([9.0]))[0]
    return np.sign(far[0]) * (vec @ laguerre_basis(l, r)[0])


def model_integral(l_a, l_b, cut):
    t = np.linspace(sqrt(cut), 10.0, 2001)
    r = t**2
    return simpson(model_function(l_a, r) * model_function(l_b, r)
                   * r * 2 * t, x=t)


# ---------- quantum defect and its slope ----------
def quantum_defect(nu_x, l):
    """mu modulo 1 from the solution regular at the nucleus."""
    def rhs(r, y):
        g = l * (l + 1) / r**2 + 2 * potential(r, decay) + 1 / nu_x**2
        return [y[1], g * y[0]]
    r0, z = 1e-5, 11.0
    start = [r0**(l + 1) * (1 - z * r0 / (l + 1)),
             (l + 1) * r0**l - z * (l + 2) / (l + 1) * r0**(l + 1)]
    sol = solve_ivp(rhs, (r0, 10.0), start, method='DOP853',
                    t_eval=[9.0, 10.0], rtol=1e-11, atol=1e-30, max_step=0.1)
    ratio = sol.y[0][0] / sol.y[0][1]
    f, h = [], []
    angle = pi * (nu_x - l)
    for r in (9.0, 10.0):
        x = 2 * r / nu_x
        reg = (float(mp.re(mp.whitm(nu_x, l + 0.5, x))) / factorial(2 * l + 1)
               * sqrt(gamma(nu_x + l + 1) / gamma(nu_x - l)))
        dec = (float(mp.re(mp.whitw(nu_x, l + 0.5, x)))
               / sqrt(gamma(nu_x + l + 1) * gamma(nu_x - l)))
        f.append(reg)
        h.append((dec + np.cos(angle) * reg) / np.sin(angle))
    tangent = -(f[0] - ratio * f[1]) / (h[0] - ratio * h[1])
    return (np.arctan(tangent) / pi) % 1


slope = {}
for l in (0, 1):
    total = nu[l] + quantum_defect(nu[l], l)
    assert abs(total - round(total)) < 1e-4
    d = 0.01
    diff = quantum_defect(nu[l] + d, l) - quantum_defect(nu[l] - d, l)
    slope[l] = ((diff + 0.5) % 1 - 0.5) / (2 * d)
    # amplitude of the true, fully normalized state outside the core
    true_sq = model_function(l, np.array([9.0]))[0]**2
    whit = float(mp.re(mp.whitw(nu[l], l + 0.5, 18.0 / nu[l])))
    coul_sq = (norm_k(nu[l], l) * whit)**2
    assert abs(true_sq / coul_sq * (1 + slope[l]) - 1) < 3e-4

# ---------- tests of the integrator ----------
exact = norm_k(nu[0], 0) * float(mp.re(mp.whitw(nu[0], 0.5, 2 / nu[0])))
errors = [abs(inward(nu[0], 0, 1.0, n)[1][0] - exact) for n in (450, 900)]
order_ratio = errors[0] / errors[1]
assert 13 < order_ratio < 19

hydrogen = cut_integrals(1.0, 0, 2.0, 1, 0.001)[0]
r_h = np.linspace(0, 60, 60001)
p1s = 2 * r_h * np.exp(-r_h)
p2p = r_h**2 * np.exp(-r_h / 2) / sqrt(24)
assert abs(hydrogen / simpson(p1s * r_h * p2p, x=r_h) - 1) < 1e-5

test_cuts = [2.0, 0.5, 0.05]
reference = ode_integrals(nu[0], 0, nu[1], 1, test_cuts)
for i, cut in enumerate(test_cuts):
    found = cut_integrals(nu[0], 0, nu[1], 1, cut)
    for j in range(3):
        assert abs(found[j] / reference[j][i] - 1) < 2e-6

# ---------- tests of the cutoff laws, at non-integer nu ----------
cs, cp, cd = (origin_coefficient(1.6, 0), origin_coefficient(2.5, 1),
              origin_coefficient(3.4, 2))
rad, n_s, n_p = ode_integrals(1.6, 0, 2.5, 1, [1e-4, 1e-6])
assert abs((rad[1] - rad[0]) / (cs * cp * (1e-4 - 1e-6)) - 1) < 1e-2
root_law = abs(rad[1]) / sqrt(n_s[1]) * sqrt(1e-6) / abs(cp)
assert abs(abs(rad[1]) / sqrt(n_s[1] * n_p[1]) / root_law - 1) < 1e-3

rad, n_p, n_d = ode_integrals(2.5, 1, 3.4, 2, [4e-3, 1e-3, 1e-6])
law = cp * cd * (1 / 1e-3 - 1 / 4e-3 + 1.5 * log(4))
assert abs((rad[1] - rad[0]) / law - 1) < 1e-4
limit_ratio = abs(rad[2]) / sqrt(n_p[2] * n_d[2]) / 1e-6
assert abs(limit_ratio / sqrt(3) - 1) < 2e-3


def log_cut_normed(cut):
    radial, na, nb = cut_integrals(nu[0], 0, nu[1], 1, cut)[:3]
    return log(abs(radial) / sqrt(na * nb))


step = 0.002
numeric = (log_cut_normed(1 + step) - log_cut_normed(1 - step)) / (2 * step)
radial, na, nb, pa, pb = cut_integrals(nu[0], 0, nu[1], 1, 1.0)
formula = -pa * pb / radial + 0.5 * (pa**2 / na + pb**2 / nb)
assert abs(numeric - formula) < 1e-4
plain = (cut_integrals(nu[0], 0, nu[1], 1, 1 + step)[0]
         - cut_integrals(nu[0], 0, nu[1], 1, 1 - step)[0]) / (2 * step)
assert abs(plain + pa * pb) < 1e-4


# ---------- tests of the strength prefactors ----------
def f_value(delta_e, l_a, l_b, radial_integral):
    return (2 / 3 * delta_e * max(l_a, l_b) / (2 * l_a + 1)
            * radial_integral**2)


def f_sum(l_a):
    out = 0.0
    for l_b in (l_a - 1, l_a + 1):
        if l_b < 0:
            continue
        dip = (basis[l_a][0] * (wq * rq)) @ basis[l_b][0].T
        row = solved[l_a][1][:, index[l_a]] @ dip @ solved[l_b][1]
        out += np.sum(f_value(solved[l_b][0] - energy[l_a], l_a, l_b, row))
    return out


sum_s, sum_p = f_sum(0), f_sum(1)
assert abs(sum_s - 1) < 1e-4 and abs(sum_p - 1) < 1e-4
for la, lb in ((0, 1), (1, 2)):
    angular = sum(4 * pi / 3 * float(gaunt(la, 1, lb, -m, q, m - q))**2
                  for m in range(-la, la + 1) for q in (-1, 0, 1)
                  if abs(m - q) <= lb)
    assert abs(angular - max(la, lb)) < 1e-10

# ---------- worked example ----------
cuts = [0.01, 0.03, 0.1, 0.2, 0.5, 1.0, 2.0]    # angstrom
tables = {}
for pair in ((0, 1), (1, 2)):
    rows = []
    for c_ang in cuts:
        c = c_ang / ANG
        radial, na, nb = cut_integrals(nu[pair[0]], pair[0],
                                       nu[pair[1]], pair[1], c)[:3]
        rows.append((c_ang, radial * ANG, radial / sqrt(na * nb) * ANG,
                     model_integral(*pair, c) * ANG, na, nb))
    tables[pair] = rows

far_cut = 3.0 / ANG
outer_ratio = (model_integral(0, 1, far_cut)
               / cut_integrals(nu[0], 0, nu[1], 1, far_cut)[0])
norm_ratio = 1 / sqrt((1 + slope[0]) * (1 + slope[1]))
assert abs(outer_ratio / norm_ratio - 1) < 1e-3

true_full = {}
for pair in ((0, 1), (1, 2)):
    fa = model_function(pair[0], rq)
    fb = model_function(pair[1], rq)
    true_full[pair] = np.sum(wq * fa * rq * fb)
r_ca = tables[(0, 1)][0][1] / ANG
r_true = true_full[(0, 1)]
assert abs(r_ca / r_true - 1) < 0.1
gap = energy[1] - energy[0]
turning = nu[1]**2 - nu[1] * sqrt(nu[1]**2 - 2)

print(f"core decay constant a = {decay / ANG:.4f} 1/angstrom")
for l, name in enumerate(('3s', '3p', '3d')):
    print(f"{name}: binding {-energy[l] * EV:.4f} eV, nu = {nu[l]:.5f}")
print(f"3s-3p energy difference = {gap * EV:.4f} eV")
print(f"dmu/dnu: 3s {slope[0]:.5f}, 3p {slope[1]:.5f}")
print(f"norm correction to R(3s-3p): factor {norm_ratio:.5f}")
print(f"model/Coulomb integral beyond 3 angstrom: {outer_ratio:.5f}")
print(f"3p inner turning point = {turning * ANG:.4f} angstrom")
print(f"Numerov error ratio on halving the step = {order_ratio:.2f}")
print(f"hydrogen 1s-2p integral, Numerov = {hydrogen * ANG:.5f} angstrom")
for pair, name in (((0, 1), '3s-3p'), ((1, 2), '3p-3d')):
    print(f"{name}: cutoff | R with K | R cut norms | R model (angstrom)")
    for row in tables[pair]:
        print(f"  {row[0]:.2f} | {row[1]:.4f} | {row[2]:.4f} | {row[3]:.4f}")
    print(f"  model, full range: {true_full[pair] * ANG:.4f} angstrom")
first = tables[(0, 1)][0]
print(f"norms beyond 0.01 angstrom: 3s {first[4]:.4f}, 3p {first[5]:.4f}")
print(f"norm beyond 0.01 angstrom: 3d {tables[(1, 2)][0][5]:.4f}")
print(f"p-d limit of R/cutoff, cut norms = {limit_ratio:.4f}")
print(f"f(3s-3p): Coulomb {f_value(gap, 0, 1, r_ca):.4f}, "
      f"model {f_value(gap, 0, 1, r_true):.4f}")
print(f"S(3s-3p): Coulomb {2 * (r_ca * ANG)**2:.4f}, "
      f"model {2 * (r_true * ANG)**2:.4f} e^2 angstrom^2")
print(f"Coulomb/model radial integral 3s-3p = {r_ca / r_true:.5f}")
print(f"f sums of the model: from 3s {sum_s:.6f}, from 3p {sum_p:.6f}")
print("finished without a failed check")
```

Printed output:

```
core decay constant a = 4.6287 1/angstrom
3s: binding 5.0000 eV, nu = 1.64959
3p: binding 3.0035 eV, nu = 2.12838
3d: binding 1.5152 eV, nu = 2.99656
3s-3p energy difference = 1.9965 eV
dmu/dnu: 3s -0.02104, 3p -0.02323
norm correction to R(3s-3p): factor 1.02264
model/Coulomb integral beyond 3 angstrom: 1.02264
3p inner turning point = 0.6057 angstrom
Numerov error ratio on halving the step = 15.92
hydrogen 1s-2p integral, Numerov = 0.68278 angstrom
3s-3p: cutoff | R with K | R cut norms | R model (angstrom)
  0.01 | 2.3162 | 2.2179 | 2.3645
  0.03 | 2.3160 | 2.3027 | 2.3645
  0.10 | 2.3153 | 2.3451 | 2.3645
  0.20 | 2.3140 | 2.3655 | 2.3642
  0.50 | 2.3119 | 2.3821 | 2.3617
  1.00 | 2.2981 | 2.4248 | 2.3489
  2.00 | 1.8805 | 2.9288 | 1.9231
  model, full range: 2.3645 angstrom
3p-3d: cutoff | R with K | R cut norms | R model (angstrom)
  0.01 | 3.1143 | 1.8357 | 3.1556
  0.03 | 3.1194 | 2.9972 | 3.1556
  0.10 | 3.1213 | 3.1387 | 3.1556
  0.20 | 3.1219 | 3.1563 | 3.1556
  0.50 | 3.1223 | 3.1660 | 3.1556
  1.00 | 3.1207 | 3.1760 | 3.1543
  2.00 | 3.0363 | 3.4328 | 3.0691
  model, full range: 3.1556 angstrom
norms beyond 0.01 angstrom: 3s 0.9968, 3p 1.0941
norm beyond 0.01 angstrom: 3d 2.6308
p-d limit of R/cutoff, cut norms = 1.7323
f(3s-3p): Coulomb 0.9371, model 0.9765
S(3s-3p): Coulomb 10.7295, model 11.1813 e^2 angstrom^2
Coulomb/model radial integral 3s-3p = 0.97959
f sums of the model: from 3s 1.000000, from 3p 1.000000
finished without a failed check
```
